**Coverage of a trench with weakly reactive walls and an inert bottom**

The program tests the law $S=1/\cosh\varphi$ for the film thickness at the foot of the side wall relative to that at the mouth. Here $\varphi=L\sqrt{2k/(wD)}$, with depth $L$, width $w$, wall reaction velocity $k$ and gas diffusivity $D$; the law requires $\mathrm{Bi}=kw/(2D)\ll1$ and, when $\varphi$ is large, also $\varphi\,\mathrm{Bi}\ll1$. The reference is a two-dimensional finite-difference solution that assumes neither width averaging nor a cosh profile. The program asserts agreement for the profile, the foot and mean coverage, both limits of $\varphi$, the design depth, the first-order error in $\mathrm{Bi}$ and the case of a reactive bottom. Quadrature is used to check the wall flux and the flight distribution in a free-molecular slit. In the example, $\varphi=0.959$ and the formula gives $S=0.6682$, against 0.6679 from the two-dimensional solution. The cut-off second moment of the slit flights grows by about $2.3\,w^2$ per decade, so such a slit has no constant diffusivity.

## Numerical check

```python
# Result under test: in a trench with weakly reactive side walls and an inert
# bottom, film thickness at the wall foot / thickness at the mouth = 1/cosh(phi),
#   phi = depth*sqrt(2*k/(width*D)),   valid for Bi = k*width/(2*D) << 1
# and, when phi is large, also phi*Bi << 1.
# k: wall reaction velocity, D: constant gas diffusivity, Bi: transverse Biot
# number. The reference is a two-dimensional finite-difference solution of
# Laplace's equation with reactive walls; it assumes no width averaging.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def solve_trench(phi, bi, reactive_bottom=False, nx=40, nz=400):
    """Density on half the trench, rows = depth, columns = centre to wall.

    Lengths are scaled by the half width and by the depth; mouth density is 1.
    """
    dx, dz = 1.0 / nx, 1.0 / nz
    half_width_over_depth = np.sqrt(bi) / phi
    # Across the trench: symmetry at the centre, reaction at the wall.
    main = -2.0 * np.ones(nx + 1)
    lower, upper = np.ones(nx), np.ones(nx)
    upper[0] = 2.0
    lower[-1] = 2.0
    main[-1] -= 2.0 * dx * bi
    across = diags([lower, main, upper], [-1, 0, 1]) / dx**2
    # Along the depth: fixed density at the mouth, inert or reactive bottom.
    main = -2.0 * np.ones(nz)
    lower, upper = np.ones(nz - 1), np.ones(nz - 1)
    lower[-1] = 2.0
    if reactive_bottom:
        main[-1] -= 2.0 * dz * bi / half_width_over_depth
    along = diags([lower, main, upper], [-1, 0, 1]) / dz**2
    weight = half_width_over_depth**2
    operator = (kron(identity(nz), across)
                + weight * kron(along, identity(nx + 1))).tocsc()
    source = np.zeros((nz, nx + 1))
    source[0, :] = -weight / dz**2
    density = spsolve(operator, source.ravel()).reshape(nz, nx + 1)
    return np.vstack([np.ones(nx + 1), density])


# Model parameters (SI)
width, depth = 20e-6, 200e-6
temperature = 1000.0
mass = 100.0 * const.atomic_mass
diffusivity = 1e-4
reaction_probability = 2e-4
partial_pressure = 10.0
film_volume = 2e-29
growth_time = 300.0

# Wall kinetics: one-way Maxwellian flux per unit density by quadrature
thermal = np.sqrt(const.k * temperature / mass)
mean_speed = np.sqrt(8 * const.k * temperature / (np.pi * mass))
one_way = thermal * quad(
    lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
assert abs(one_way / (mean_speed / 4) - 1) < 1e-8
k_wall = reaction_probability * mean_speed / 4

phi = depth * np.sqrt(2 * k_wall / (width * diffusivity))
bi = k_wall * width / (2 * diffusivity)
free_path = 3 * diffusivity / mean_speed
coverage = 1 / np.cosh(phi)
assert bi < 0.01 and free_path / width < 0.1

# Whole profile, foot and mean coverage; neglected terms are of order Bi
field = solve_trench(phi, bi)
wall = field[:, -1]
z = np.linspace(0, 1, len(wall))
profile = np.cosh(phi * (1 - z)) / np.cosh(phi)
profile_error = np.max(np.abs(wall - profile))
assert profile_error < bi
assert abs(wall[-1] / coverage - 1) < bi
mean_numeric = simpson(wall, x=z)
mean_formula = np.tanh(phi) / phi
assert abs(mean_numeric - mean_formula) < bi

# Closure: wall density over width-averaged density at half depth
bi_closure = 0.1
row = solve_trench(phi, bi_closure)[200]
closure_numeric = row[-1] / simpson(row, x=np.linspace(0, 1, len(row)))
closure_formula = 1 - bi_closure / 3
assert abs(closure_numeric - closure_formula) < 2e-3  # next term ~ Bi**2/10

# First-order error of the coverage formula, per unit Bi
bi_slope = 0.02
foot = solve_trench(phi, bi_slope)[-1, -1]
slope_numeric = (foot * np.cosh(phi) - 1) / bi_slope
slope_formula = phi * np.tanh(phi) / 6 - 1 / 3
assert abs(slope_numeric - slope_formula) < 0.01  # next term is of order Bi

# Bottom as reactive as the walls
reactive_numeric = solve_trench(phi, bi, reactive_bottom=True)[-1, -1]
reactive_formula = 1 / (np.cosh(phi) + np.sqrt(bi) * np.sinh(phi))
assert abs(reactive_numeric / reactive_formula - 1) < bi

# Limits of small and large modulus
phi_small, phi_large = 0.2, 5.0
small_numeric = solve_trench(phi_small, 1e-4)[-1, -1]
small_formula = 1 - phi_small**2 / 2
assert abs(small_numeric - small_formula) < 5e-4  # next term 5*phi**4/24
large_numeric = solve_trench(phi_large, 1e-3)[-1, -1]
large_formula = 2 * np.exp(-phi_large)
assert abs(large_numeric / large_formula - 1) < 2e-3  # order Bi

# Greatest depth for a required coverage
target = 0.9
phi_target = np.arccosh(1 / target)
depth_target = phi_target * np.sqrt(width * diffusivity / (2 * k_wall))
target_numeric = solve_trench(phi_target, bi)[-1, -1]
assert abs(target_numeric - target) < bi

# Coverage against modulus at the example's Biot number
table = []
for modulus in (0.5, 1.0, 2.0, 3.0):
    numeric = solve_trench(modulus, bi)[-1, -1]
    formula = 1 / np.cosh(modulus)
    assert abs(numeric / formula - 1) < bi
    table.append((modulus, formula, numeric))

# Free-molecular slit of unit width: flight distribution from cosine emission
def flight_density(distance):
    return 0.5 / (1 + distance**2)**1.5


for distance in (0.0, 0.7, 3.0):
    direct = quad(lambda y: 1 / (np.pi * (1 + distance**2 + y * y)**2),
                  -np.inf, np.inf)[0]
    assert abs(direct / flight_density(distance) - 1) < 1e-6
moments = []
for cutoff in (10.0, 100.0, 1000.0):
    edges = [0.0, 1.0] + [10.0**p for p in range(1, 4) if 10.0**p <= cutoff]
    moment = 2 * sum(quad(lambda q: q * q * flight_density(q), a, b)[0]
                     for a, b in zip(edges[:-1], edges[1:]))
    closed = np.arcsinh(cutoff) - cutoff / np.sqrt(1 + cutoff**2)
    assert abs(moment / closed - 1) < 1e-7
    moments.append((cutoff, moment))

# Film thickness in the example
density_mouth = partial_pressure / (const.k * temperature)
growth_rate = film_volume * k_wall * density_mouth
thickness_mouth = growth_rate * growth_time
thickness_foot = thickness_mouth * coverage
assert 2 * thickness_mouth / width < 0.02

print(f"trench width = {width*1e6:.1f} um")
print(f"trench depth = {depth*1e6:.1f} um")
print(f"temperature = {temperature:.0f} K")
print(f"molecular mass = {mass/const.atomic_mass:.0f} u")
print(f"diffusivity = {diffusivity*1e4:.2f} cm^2/s")
print(f"reaction probability = {reaction_probability:.1e}")
print(f"mouth partial pressure = {partial_pressure:.1f} Pa")
print(f"film volume per molecule = {film_volume*1e27:.3f} nm^3")
print(f"growth time = {growth_time:.0f} s")
print(f"mean thermal speed = {mean_speed:.1f} m/s")
print(f"wall reaction velocity k = {k_wall:.5f} m/s")
print(f"estimated mean free path = {free_path*1e6:.3f} um")
print(f"mean free path / width = {free_path/width:.4f}")
print(f"Biot number Bi = {bi:.5f}")
print(f"Thiele modulus squared = {phi**2:.4f}")
print(f"Thiele modulus phi = {phi:.4f}")
print(f"cosh(phi) = {np.cosh(phi):.4f}")
print(f"coverage, 1/cosh(phi) = {coverage:.4f}")
print(f"coverage, 2D solution = {wall[-1]:.4f}")
print(f"largest profile difference = {profile_error:.1e}")
print(f"mean coverage, formula = {mean_formula:.4f}")
print(f"mean coverage, 2D solution = {mean_numeric:.4f}")
print(f"diffusion time L^2/D = {depth**2/diffusivity*1e3:.3f} ms")
print(f"mouth density = {density_mouth:.4e} m^-3")
print(f"mouth growth rate = {growth_rate*1e9:.4f} nm/s")
print(f"mouth thickness = {thickness_mouth*1e9:.2f} nm")
print(f"foot thickness = {thickness_foot*1e9:.2f} nm")
print(f"narrowing at mouth = {200*thickness_mouth/width:.2f} % of width")
print(f"wall/mean density at Bi={bi_closure}: formula {closure_formula:.4f},"
      f" 2D {closure_numeric:.4f}")
print(f"relative error per Bi: formula {slope_formula:.4f},"
      f" 2D at Bi={bi_slope} {slope_numeric:.4f}")
print(f"reactive bottom coverage: formula {reactive_formula:.4f},"
      f" 2D {reactive_numeric:.4f}")
print(f"small phi={phi_small}: 1-phi^2/2 {small_formula:.5f},"
      f" 2D {small_numeric:.5f}")
print(f"large phi={phi_large}: 2exp(-phi) {large_formula:.5f},"
      f" 2D {large_numeric:.5f}")
print(f"phi for coverage {target}: {phi_target:.4f}")
print(f"greatest depth for coverage {target}: {depth_target*1e6:.1f} um")
print(f"2D coverage at that depth = {target_numeric:.4f}")
for modulus, formula, numeric in table:
    print(f"phi={modulus}: 1/cosh {formula:.4f}, 2D {numeric:.4f}")
for cutoff, moment in moments:
    print(f"slit flight moment, cutoff {cutoff:.0f} w: {moment:.3f} w^2")
print("every check passed")
```

It prints:

```
trench width = 20.0 um
trench depth = 200.0 um
temperature = 1000 K
molecular mass = 100 u
diffusivity = 1.00 cm^2/s
reaction probability = 2.0e-04
mouth partial pressure = 10.0 Pa
film volume per molecule = 0.020 nm^3
growth time = 300 s
mean thermal speed = 460.1 m/s
wall reaction velocity k = 0.02301 m/s
estimated mean free path = 0.652 um
mean free path / width = 0.0326
Biot number Bi = 0.00230
Thiele modulus squared = 0.9203
Thiele modulus phi = 0.9593
cosh(phi) = 1.4965
coverage, 1/cosh(phi) = 0.6682
coverage, 2D solution = 0.6679
largest profile difference = 7.0e-04
mean coverage, formula = 0.7755
mean coverage, 2D solution = 0.7751
diffusion time L^2/D = 0.400 ms
mouth density = 7.2430e+20 m^-3
mouth growth rate = 0.3333 nm/s
mouth thickness = 99.98 nm
foot thickness = 66.81 nm
narrowing at mouth = 1.00 % of width
wall/mean density at Bi=0.1: formula 0.9667, 2D 0.9677
relative error per Bi: formula -0.2144, 2D at Bi=0.02 -0.2142
reactive bottom coverage: formula 0.6452, 2D 0.6449
small phi=0.2: 1-phi^2/2 0.98000, 2D 0.98030
large phi=5.0: 2exp(-phi) 0.01348, 2D 0.01348
phi for coverage 0.9: 0.4671
greatest depth for coverage 0.9: 97.4 um
2D coverage at that depth = 0.8994
phi=0.5: 1/cosh 0.8868, 2D 0.8862
phi=1.0: 1/cosh 0.6481, 2D 0.6477
phi=2.0: 1/cosh 0.2658, 2D 0.2658
phi=3.0: 1/cosh 0.0993, 2D 0.0994
slit flight moment, cutoff 10 w: 2.003 w^2
slit flight moment, cutoff 100 w: 4.298 w^2
slit flight moment, cutoff 1000 w: 6.601 w^2
every check passed
```
